# Potential Profile of a Source-Free Presheath with Constant Ion Mean Free Path: a program that tests the result

```python
"""Source-free collisional presheath with constant ion mean free path.

Result under test:  d/lambda = (exp(2p) - 1)/2 - p
  d       distance upstream from the sheath edge
  lambda  ion mean free path (friction force per ion = M u^2/lambda)
  p       potential above the sheath edge in units of kTe/e
Scaled quantities: length in lambda, speed in the Bohm speed sqrt(kTe/M),
density in the edge density, eps = Debye length / lambda.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import lambertw, loggamma


def distance(p):
    return 0.5 * np.expm1(2 * p) - p


def potential(d):
    """Inverse of distance(p), by the lower real Lambert branch."""
    a = 1 + 2 * d
    y = -lambertw(-np.exp(-a), -1).real
    return 0.5 * np.log(y)


def poisson_positions(eps, p_start, levels):
    """Integrate ion momentum and Poisson equations towards the wall.

    Quasi-neutrality is used only for the starting values. Returns the
    positions, measured from the start, where p falls to each level.
    """
    def rhs(x, state):
        p, field, speed_sq = state
        ion_density = 1 / np.sqrt(speed_sq)
        return [-field, (ion_density - np.exp(p)) / eps**2,
                2 * field - 2 * speed_sq]

    events = []
    for level in levels:
        def event(x, state, level=level):
            return state[0] - level
        event.direction = -1
        event.terminal = level == min(levels)
        events.append(event)
    start = [p_start, 1 / np.expm1(2 * p_start), np.exp(-2 * p_start)]
    sol = solve_ivp(rhs, (0, distance(p_start) + 2), start,
                    method="DOP853", rtol=1e-9, atol=1e-11, events=events)
    assert sol.status == 1
    return [times[0] for times in sol.t_events]


# ---- Law against the full fluid equations with a small Debye length ----
eps_small = 1e-3
x_half, = poisson_positions(eps_small, 1.0, [0.5])
law_half = distance(1.0) - distance(0.5)
assert abs(x_half - law_half) < 1e-4   # finite-eps error is of order eps^2

# ---- Width of the transition layer: power of eps ----
eps_pair = np.array([4e-4, 1e-4])
shifts = np.array([poisson_positions(e, 0.5, [0.0])[0] - distance(0.5)
                   for e in eps_pair])
assert np.all(shifts > 0)
layer_power = np.log(shifts[0] / shifts[1]) / np.log(eps_pair[0] / eps_pair[1])
assert abs(layer_power - 0.8) < 0.05   # next correction is of order eps^(2/5)

# ---- Inversion and limiting forms ----
for d_test in (0.05, 0.7, 3.0, 12.0):
    root = brentq(lambda p: distance(p) - d_test, 0, 5, xtol=1e-13)
    assert abs(root - potential(d_test)) < 1e-9
d_near = 1e-4
assert abs(potential(d_near) - np.sqrt(d_near) + d_near / 3) < 1e-5

# ---- Example parameters, SI ----
pressure_mtorr, gas_kelvin, te_ev = 20.0, 300.0, 2.5
mass_u, sigma_cm2 = 40.0, 1e-14
edge_density_cm3, ionization_cm3s = 1e11, 5e-11
gas_density = pressure_mtorr * 1e-3 * const.torr / (const.k * gas_kelvin)
mfp = 1 / (gas_density * sigma_cm2 * 1e-4)
mass = mass_u * const.atomic_mass
te_joule = te_ev * const.e
bohm = np.sqrt(te_joule / mass)
debye = np.sqrt(const.epsilon_0 * te_joule
                / (edge_density_cm3 * 1e6 * const.e**2))
eps_example = debye / mfp

# ---- Momentum balance by finite differences in SI units ----
field_ratio = {}
for p_test in (0.5, 1.0, 3.0):
    d_si = distance(p_test) * mfp
    h = 1e-4 * d_si
    p_minus, p_plus = potential((d_si - h) / mfp), potential((d_si + h) / mfp)
    electric = te_ev * (p_plus - p_minus) / (2 * h)
    dudx = -bohm * (np.exp(-p_plus) - np.exp(-p_minus)) / (2 * h)
    u = bohm * np.exp(-p_test)
    inertia, friction = mass * u * dudx, mass * u**2 / mfp
    assert abs(inertia + friction - const.e * electric) < 1e-5 * friction
    field_ratio[p_test] = friction / (const.e * electric)
assert abs(field_ratio[3.0] - 1) < 0.01

# ---- Friction work and ionization inside the presheath ----
def friction_loss(p):
    return p - 0.5 * (1 - np.exp(-2 * p))


def density_integral(p):
    return np.expm1(3 * p) / 3 - np.expm1(p)


for p_test in (0.5, 1.0):
    end = distance(p_test)
    work = quad(lambda d: np.exp(-2 * potential(d)), 0, end, epsabs=1e-9)[0]
    column = quad(lambda d: np.exp(potential(d)), 0, end, epsabs=1e-9)[0]
    assert abs(work - friction_loss(p_test)) < 1e-6
    assert abs(column - density_integral(p_test)) < 1e-6
ionization_scale = gas_density * ionization_cm3s * 1e-6 * mfp / bohm

# ---- Kinetic charge-exchange presheath, ions reborn at rest ----
# W = exp(position/lambda) as a function of log z, where the mean ion speed
# is z*sqrt(2/pi). W is an inverse Mellin transform of sqrt(Gamma(s)).
contour_step = 0.02
s_line = 1 + 1j * np.arange(-60, 60 + contour_step / 2, contour_step)
kernel = np.exp(0.5 * loggamma(s_line)) * contour_step / (2 * np.pi)


def kinetic_w(log_z):
    return np.sum(kernel * np.exp(s_line * log_z)).real


def kinetic_slope(log_z):
    return np.sum(s_line * kernel * np.exp(s_line * log_z)).real


# Density from all birthplaces must equal the Boltzmann electron density.
for log_z in (-0.5, 0.0):
    births = quad(lambda t: kinetic_slope(log_z - t * t), 0, 2.5,
                  epsabs=1e-10)[0]
    ion_side = 2 / np.sqrt(np.pi) * births
    electron_side = kinetic_w(log_z) * np.exp(-log_z)
    assert abs(ion_side / electron_side - 1) < 1e-6
log_edge = brentq(kinetic_slope, -0.5, 3.0)
kinetic_edge_speed = np.exp(log_edge) * np.sqrt(2 / np.pi)


def kinetic_distance(p):
    return np.log(kinetic_w(log_edge) / kinetic_w(log_edge - p))


# ---- Finite Debye length at the example's own value ----
x_half_ex, x_edge_ex = poisson_positions(eps_example, 1.0, [0.5, 0.0])
edge_shift = x_edge_ex - distance(1.0)

# ---- Gas thermal motion: mean relative speed of ion and gas atom ----
thermal = np.sqrt(const.k * gas_kelvin / mass)
cosines, weights = np.polynomial.legendre.leggauss(60)


def collision_rate_factor(u):
    def integrand(v):   # v in thermal units
        rel = np.sqrt(u**2 + (v * thermal)**2 - 2 * u * v * thermal * cosines)
        return (np.sqrt(2 / np.pi) * v**2 * np.exp(-v**2 / 2)
                * 0.5 * np.sum(weights * rel))
    return quad(integrand, 0, 10)[0] / u


# ---- Output ----
print(f"Gas pressure: {pressure_mtorr:.0f} mTorr")
print(f"Gas temperature: {gas_kelvin:.0f} K")
print(f"Electron temperature kTe: {te_ev:.1f} eV")
print(f"Ion mass: {mass_u:.0f} u")
print(f"Collision cross-section: {sigma_cm2:.0e} cm2")
print(f"Edge density: {edge_density_cm3:.0e} cm-3")
print(f"Ionization coefficient: {ionization_cm3s:.0e} cm3/s")
print(f"Gas density: {gas_density * 1e-6:.3e} cm-3")
print(f"Mean free path lambda: {mfp * 1e3:.3f} mm")
print(f"Bohm speed: {bohm * 1e-3:.3f} km/s")
print(f"Debye length at edge: {debye * 1e3:.4f} mm")
print(f"eps = Debye length/lambda: {eps_example:.4f}")
print("p | d/lambda | d (mm) | n (1e11 cm-3) | u (km/s) | E (V/cm)")
for p in (0.25, 0.5, 1.0, 1.5):
    e_field = te_ev / (mfp * np.expm1(2 * p)) / 100
    print(f"{p:.2f} | {distance(p):.4f} | {distance(p) * mfp * 1e3:.3f} | "
          f"{edge_density_cm3 * np.exp(p) / 1e11:.3f} | "
          f"{bohm * np.exp(-p) * 1e-3:.3f} | {e_field:.2f}")
p_5mm = potential(5e-3 / mfp)
print(f"5 mm upstream: d/lambda = {5e-3 / mfp:.4f}, p = {p_5mm:.4f}")
print(f"5 mm upstream: potential above edge = {p_5mm * te_ev:.3f} V")
print(f"Friction loss from p=1 to edge: {friction_loss(1) * te_ev:.3f} eV")
print(f"Ion energy at p=1: {0.5 * te_ev * np.exp(-2):.3f} eV")
print(f"Ion energy at edge: {0.5 * te_ev:.3f} eV")
for p in (1.0, 3.0):
    print(f"Friction/electric force at p={p:.0f}: {field_ratio[p]:.4f}")
print(f"Poisson test, eps={eps_small:.0e}, p=1 to 0.5: {x_half:.6f} lambda")
print(f"Law, p=1 to 0.5: {law_half:.6f} lambda")
print(f"Measured power of eps in edge shift: {layer_power:.4f}")
print(f"Example Poisson run, p=1 to 0.5: {x_half_ex:.4f} lambda")
print(f"Example shift of p=0 towards wall: {edge_shift:.4f} lambda")
print(f"Example shift of p=0 towards wall: {edge_shift * mfp * 1e3:.3f} mm")
for p in (0.5, 1.0, 1.5):
    print(f"Ionization estimated on source-free profile up to p={p:.1f} / edge flux: "
          f"{100 * ionization_scale * density_integral(p):.2f} %")
print(f"Gas temperature/electron temperature: "
      f"{const.k * gas_kelvin / te_joule:.4f}")
for p in (0.0, 1.0):
    factor = collision_rate_factor(bohm * np.exp(-p))
    print(f"Collision-rate rise by gas motion at p={p:.0f}: "
          f"{100 * (factor - 1):.2f} %")
print(f"Kinetic mean edge speed/Bohm speed: {kinetic_edge_speed:.4f}")
for p in (0.5, 1.0):
    print(f"Kinetic d/lambda at p={p:.1f}: {kinetic_distance(p):.4f} "
          f"(one-speed law {distance(p):.4f})")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Gas pressure: 20 mTorr
Gas temperature: 300 K
Electron temperature kTe: 2.5 eV
Ion mass: 40 u
Collision cross-section: 1e-14 cm2
Edge density: 1e+11 cm-3
Ionization coefficient: 5e-11 cm3/s
Gas density: 6.438e+14 cm-3
Mean free path lambda: 1.553 mm
Bohm speed: 2.456 km/s
Debye length at edge: 0.0372 mm
eps = Debye length/lambda: 0.0239
p | d/lambda | d (mm) | n (1e11 cm-3) | u (km/s) | E (V/cm)
0.25 | 0.0744 | 0.116 | 1.284 | 1.912 | 24.81
0.50 | 0.3591 | 0.558 | 1.649 | 1.489 | 9.37
1.00 | 2.1945 | 3.409 | 2.718 | 0.903 | 2.52
1.50 | 8.0428 | 12.493 | 4.482 | 0.548 | 0.84
5 mm upstream: d/lambda = 3.2188, p = 1.1366
5 mm upstream: potential above edge = 2.842 V
Friction loss from p=1 to edge: 1.419 eV
Ion energy at p=1: 0.169 eV
Ion energy at edge: 1.250 eV
Friction/electric force at p=1: 0.8647
Friction/electric force at p=3: 0.9975
Poisson test, eps=1e-03, p=1 to 0.5: 1.835388 lambda
Law, p=1 to 0.5: 1.835387 lambda
Measured power of eps in edge shift: 0.8064
Example Poisson run, p=1 to 0.5: 1.8361 lambda
Example shift of p=0 towards wall: 0.0402 lambda
Example shift of p=0 towards wall: 0.062 mm
Ionization estimated on source-free profile up to p=0.5 / edge flux: 1.04 %
Ionization estimated on source-free profile up to p=1.0 / edge flux: 9.45 %
Ionization estimated on source-free profile up to p=1.5 / edge flux: 53.33 %
Gas temperature/electron temperature: 0.0103
Collision-rate rise by gas motion at p=0: 1.03 %
Collision-rate rise by gas motion at p=1: 7.64 %
Kinetic mean edge speed/Bohm speed: 1.2468
Kinetic d/lambda at p=0.5: 0.1375 (one-speed law 0.3591)
Kinetic d/lambda at p=1.0: 0.8638 (one-speed law 2.1945)
ALL CHECKS PASSED
```
